# Why a larger supersaturation need not speed up transport-limited growth: a program that tests the result

```python
"""
Result under test: growth rate in a gas-fed, transport-limited deposition,
    R = R0 * (1 - exp(-dmu/(kB*T))),   dmu = kB*T*ln(p/p_eq),
    R0 = volume * p / (kB*T*(1/h + 1/k)).
p    : pressure of the Ga-bearing carrier far from the surface
p_eq : Ga pressure in equilibrium with GaAs at the given As4 pressure
h    : diffusion velocity D/delta;  k : surface incorporation velocity
Lowering a negligible p_eq raises dmu but hardly changes R.
Material and reactor inputs are rough values for GaAs epitaxy. The assumed
p_eq is roughly ten to two hundred times above tabulated equilibria, which
makes dmu too small by a few tenths of an eV. The carrier is treated as free
Ga vapour, which would condense at this pressure, so dmu is illustrative.
Internal units are SI, except pressures passed to functions, which are Torr.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

KB = const.k
EV = const.e
TORR = const.torr

# Rough inputs
T_REF = 920.0             # K
P_TOTAL = 76.0            # Torr
P_GA = 0.01               # Torr
P_EQ_REF = 1e-7           # Torr, at the reference As4 pressure
V_III_LOW, V_III_HIGH = 10.0, 100.0
P_AS_LOW = V_III_LOW * P_GA / 4
P_AS_HIGH = V_III_HIGH * P_GA / 4
D_REF = 25e-4             # m^2/s at T_REF and P_TOTAL
D_POWER = 1.7             # D proportional to T**D_POWER at fixed pressure
DELTA = 0.01              # m
STICKING = 0.1
MASS = 69.7 * const.atomic_mass
LATTICE = 0.565e-9        # m
PAIR_VOLUME = LATTICE**3 / 4
ENTHALPY = 4.0 * EV       # J per Ga-As pair evaporated


def ga_equilibrium(p_as4, temp=T_REF):
    thermal = np.exp(-ENTHALPY / KB * (1 / temp - 1 / T_REF))
    return P_EQ_REF * (p_as4 / P_AS_LOW) ** (-0.25) * thermal


def velocities(temp=T_REF):
    h = D_REF * (temp / T_REF) ** D_POWER / DELTA
    k = STICKING * np.sqrt(KB * temp / (2 * np.pi * MASS))
    return h, k


def driving_force(p, p_eq, temp=T_REF):
    return KB * temp * np.log(p / p_eq)


def growth_rate(p, p_eq, temp=T_REF):
    h, k = velocities(temp)
    r0 = PAIR_VOLUME * p * TORR / (KB * temp * (1 / h + 1 / k))
    return r0 * (1 - np.exp(-driving_force(p, p_eq, temp) / (KB * temp)))


def solve_layer(p, p_eq, t_far=T_REF, soret=0.0, cells=400):
    """Finite-volume diffusion with a reacting wall: (rate, wall pressure)."""
    _, k = velocities()
    dz = DELTA / cells
    temp = np.linspace(T_REF, t_far, cells + 1)
    middle = (temp[1:] + temp[:-1]) / 2
    g = D_REF * (middle / T_REF) ** (D_POWER - 1) / dz
    s = soret * np.diff(np.log(temp)) / 2
    matrix = np.zeros((cells + 1, cells + 1))
    rhs = np.zeros(cells + 1)
    for i in range(cells):
        matrix[i, i] -= g[i] * (1 - s[i])
        matrix[i, i + 1] += g[i] * (1 + s[i])
        if i > 0:
            matrix[i, i - 1] += g[i - 1] * (1 - s[i - 1])
            matrix[i, i] -= g[i - 1] * (1 + s[i - 1])
    matrix[0, 0] -= k
    rhs[0] = -k * p_eq
    matrix[cells, cells] = 1.0
    rhs[cells] = p
    wall = np.linalg.solve(matrix, rhs)[0]
    return PAIR_VOLUME * k * (wall - p_eq) * TORR / (KB * T_REF), wall


h, k = velocities()
kt = KB * T_REF

# Mass-action law from minimisation of the gas-plus-solid free energy
def gas_free_energy(p_ga, p_as):
    return p_ga * (np.log(p_ga) - 1) + p_as * (np.log(p_as) - 1)


minima = []
for initial_as in (0.5, 50.0):
    found = minimize_scalar(
        lambda x: gas_free_energy(x, initial_as + x / 4) - x * np.log(0.1),
        bounds=(1e-6, 1.0), method="bounded", options={"xatol": 1e-10})
    minima.append((found.x, initial_as + found.x / 4))
ratio_min = minima[1][0] / minima[0][0]
ratio_law = ga_equilibrium(minima[1][1]) / ga_equilibrium(minima[0][1])
assert abs(ratio_min / ratio_law - 1) < 1e-4

# Driving force as free energy released when one Ga-As pair leaves the gas
log_k = np.log(P_EQ_REF * P_AS_LOW**0.25)
step = 1e-5
for p_as in (P_AS_LOW, P_AS_HIGH):
    released = (gas_free_energy(P_GA + step, p_as + step / 4)
                - gas_free_energy(P_GA - step, p_as - step / 4)) / (2 * step)
    released -= log_k
    expected = driving_force(P_GA, ga_equilibrium(p_as)) / kt
    assert abs(released - expected) < 1e-5

# Surface velocity from the one-sided Maxwell flux
speed = np.sqrt(KB * T_REF / MASS)
flux_integral = quad(lambda u: u * np.exp(-u*u/2) / np.sqrt(2*np.pi),
                     0, np.inf)[0]
assert abs(STICKING * speed * flux_integral / k - 1) < 1e-8

# Rate law and wall pressure against the diffusion solver
for fraction in (0.9, 0.5, 0.1, 1e-3, 1e-5):
    rate_num, wall_num = solve_layer(P_GA, fraction * P_GA)
    assert abs(rate_num / growth_rate(P_GA, fraction * P_GA) - 1) < 1e-7
    wall_formula = (h * P_GA + k * fraction * P_GA) / (h + k)
    assert abs(wall_num / wall_formula - 1) < 1e-7
r0 = growth_rate(P_GA, 1e-30)
small = 0.01
rate_small = solve_layer(P_GA, P_GA * np.exp(-small))[0]
assert abs(rate_small / (r0 * small) - 1) < 0.01

# Main comparison: raise the arsenic pressure at fixed temperature
eq_low = ga_equilibrium(P_AS_LOW)
eq_high = ga_equilibrium(P_AS_HIGH)
rate_low = growth_rate(P_GA, eq_low)
rate_high = growth_rate(P_GA, eq_high)
gain = rate_high / rate_low - 1
max_gain = eq_low / (P_GA - eq_low)
num_low, wall_low = solve_layer(P_GA, eq_low)
num_high, wall_high = solve_layer(P_GA, eq_high)
assert abs((num_high / num_low - 1) / gain - 1) < 1e-3
assert 0 < gain < max_gain
dmu_low = driving_force(P_GA, eq_low)
dmu_high = driving_force(P_GA, eq_high)
transport_low = kt * np.log(P_GA / wall_low)
transport_high = kt * np.log(P_GA / wall_high)
surface_low = kt * np.log(wall_low / eq_low)
surface_high = kt * np.log(wall_high / eq_high)
surface_share = (surface_high - surface_low) / (dmu_high - dmu_low)
transport_cap = kt * np.log(1 + k / h)
assert surface_share > 0.999
assert transport_low < transport_high < transport_cap

# Same increase of driving force, now by raising the supplied pressure
factor = eq_low / eq_high
rate_more_gas = solve_layer(P_GA * factor, eq_low)[0]
assert abs(rate_more_gas / rate_low / factor - 1) < 1e-4

# Cooling an isothermal layer raises driving force but slows growth
# (with a cold far gas and thermal diffusion, growth can speed up instead)
t_cool = T_REF - 50
eq_cool = ga_equilibrium(P_AS_LOW, t_cool)
log_change = quad(lambda t: ENTHALPY / (KB * t*t), T_REF, t_cool)[0]
assert abs(np.log(eq_cool / eq_low) - log_change) < 1e-8
dmu_cool = driving_force(P_GA, eq_cool, t_cool)
rate_cool = growth_rate(P_GA, eq_cool, t_cool)
assert dmu_cool > dmu_low and rate_cool < rate_low

# Two diffusing species, including arsenic depletion at the surface
AS_DIFFUSION_RATIO = 0.6  # rough D(As4)/D(Ga carrier) in hydrogen


def coupled_flux(p_as):
    def mismatch(j):           # j = transported flux / (h*P_GA/kT)
        as_wall = p_as - j * P_GA / (4 * AS_DIFFUSION_RATIO)
        ga_wall = P_GA * (1 - j)
        return j - k / h * (ga_wall - ga_equilibrium(as_wall)) / P_GA
    return brentq(mismatch, 0.5, 1.0, xtol=1e-15, rtol=1e-15)


flux_low, flux_high = coupled_flux(P_AS_LOW), coupled_flux(P_AS_HIGH)
coupled_gain = flux_high / flux_low - 1
as_depletion = flux_low * P_GA / (4 * AS_DIFFUSION_RATIO * P_AS_LOW)
assert abs(coupled_gain / gain - 1) < 0.25  # arsenic depletion is retained

# Added As4 slows carrier diffusion (rough binary diffusivity ratio of 10)
AS4_DRAG = 10.0


def diluted_rate(p_as, p_eq):
    x = p_as / P_TOTAL
    h_mix = h / (1 - x + AS4_DRAG * x)
    return (P_GA - p_eq) / (1 / h_mix + 1 / k)


drag_change = (diluted_rate(P_AS_HIGH, eq_high)
               / diluted_rate(P_AS_LOW, eq_low) - 1)

# Temperature gradient and thermal diffusion in the gas layer
T_FAR = 300.0
SORET = 1.0               # rough thermal diffusion factor
theta = T_FAR / T_REF


def gradient_rate(p_eq, soret):
    integral = quad(lambda u: (1 + (theta - 1)*u)**(soret - D_POWER + 1),
                    0, 1)[0]
    pressure = (P_GA * theta**soret - p_eq) * TORR
    return PAIR_VOLUME * pressure / (kt * (integral / h + 1 / k))


for soret in (0.0, SORET):
    for test_eq in (eq_low, 0.1 * P_GA):
        numerical = solve_layer(P_GA, test_eq, T_FAR, soret)[0]
        assert abs(numerical / gradient_rate(test_eq, soret) - 1) < 1e-4
gradient_factor = gradient_rate(eq_low, 0.0) / rate_low
soret_factor = gradient_rate(eq_low, SORET) / rate_low
soret_gain = (solve_layer(P_GA, eq_high, T_FAR, SORET)[0]
              / solve_layer(P_GA, eq_low, T_FAR, SORET)[0] - 1)
assert abs(soret_gain / (gain / theta**SORET) - 1) < 0.01

# Stefan flow and depletion along the susceptor
x_ga = P_GA / P_TOTAL
stefan_change = -np.log1p(-x_ga) / x_ga - 1
LENGTH, HEIGHT, GAS_SPEED = 0.05, 0.02, 1.0
decay = LENGTH / ((1 / h + 1 / k) * GAS_SPEED * HEIGHT)
mean_factor = (1 - np.exp(-decay)) / decay
for fraction in (0.3, 1e-5):
    path = solve_ivp(lambda s, y: [-decay*(y[0]-fraction), y[0]-fraction],
                     (0, 1), [1.0, 0.0], rtol=1e-9, atol=1e-12)
    assert abs(path.y[1, -1] / (1 - fraction) / mean_factor - 1) < 1e-7

NM = 1e9
print(f"Temperature: {T_REF:.0f} K; total pressure: {P_TOTAL:.0f} Torr")
print(f"Ga carrier pressure: {P_GA:.3g} Torr")
print(f"Diffusivity: {D_REF*1e4:.1f} cm2/s; layer: {DELTA*100:.1f} cm")
print(f"Lattice constant: {LATTICE*NM:.3f} nm")
print(f"Volume per Ga-As pair: {PAIR_VOLUME*NM**3:.5f} nm3")
print(f"Carrier mass: {MASS/const.atomic_mass:.1f} u")
print(f"Sticking coefficient: {STICKING:.2f}")
print(f"Thermal energy kT: {kt/EV:.5f} eV")
print(f"Diffusion velocity h: {h:.4f} m/s")
print(f"Surface velocity k: {k:.3f} m/s; k/h: {k/h:.2f}")
print(f"Rate R0: {r0*NM:.4f} nm/s")
print(f"Pure transport ceiling: {r0*(1+h/k)*NM:.4f} nm/s")
print(f"R0 below transport ceiling by: {100*h/(h+k):.2f} percent")
print("V/III | As4 Torr | p_eq Torr | dmu eV | rate nm/s")
for ratio, pa, pe, dm, ra in (
        (V_III_LOW, P_AS_LOW, eq_low, dmu_low, rate_low),
        (V_III_HIGH, P_AS_HIGH, eq_high, dmu_high, rate_high)):
    print(f"{ratio:.0f} | {pa:.3f} | {pe:.3e} | {dm/EV:.4f} | {ra*NM:.6f}")
print(f"Rate at low V/III: {rate_low*1e6*3600:.3f} um/h")
print(f"Equilibrium pressure reduction factor: {factor:.4f}")
print(f"Driving force increase: {(dmu_high-dmu_low)/EV:.5f} eV")
print(f"Relative driving force increase: {100*(dmu_high/dmu_low-1):.2f} %")
print(f"Relative rate gain: {gain:.3e}")
print(f"Largest possible gain from p_eq to zero: {max_gain:.3e}")
print(f"Surface carrier pressure, low V/III: {wall_low:.4e} Torr")
print(f"Surface carrier pressure, high V/III: {wall_high:.4e} Torr")
print(f"Transport part of dmu: {transport_low/EV:.5f} eV (low V/III)")
print(f"Transport part of dmu: {transport_high/EV:.5f} eV (high V/III)")
print(f"Transport part upper limit: {transport_cap/EV:.5f} eV")
print(f"Surface part of dmu: {surface_low/EV:.5f} eV (low V/III)")
print(f"Surface part of dmu: {surface_high/EV:.5f} eV (high V/III)")
print(f"Share of extra dmu spent at surface, arsenic drop neglected: {100*surface_share:.3f} %")
print(f"Raise p instead, to: {P_GA*factor:.5f} Torr")
print(f"Rate after raising p: {rate_more_gas*NM:.4f} nm/s")
print(f"Cooling to {t_cool:.0f} K: p_eq = {eq_cool:.3e} Torr")
print(f"Evaporation enthalpy: {ENTHALPY/EV:.1f} eV; D power: {D_POWER:.1f}")
print(f"After cooling: dmu = {dmu_cool/EV:.4f} eV")
print(f"After cooling: rate = {rate_cool*NM:.4f} nm/s")
print(f"Rate change on cooling, isothermal layer: {100*(rate_cool/rate_low-1):.2f} %")
print("Formula at fixed T and p (GaAs stable only in last two rows): p_eq/p | dmu eV | R/R0")
for fraction in (0.9, 0.5, 0.1, 1e-2, 1e-3, 1e-5, 1e-7):
    pe = fraction * P_GA
    relative = growth_rate(P_GA, pe) / r0
    print(f"{fraction:.0e} | {driving_force(P_GA, pe)/EV:.4f} | "
          f"{relative:.7f}")
print(f"Arsenic depletion at low V/III: {100*as_depletion:.1f} %")
print(f"Rate gain with arsenic depletion: {coupled_gain:.3e}")
print(f"Rate change including As4 drag: {100*drag_change:.2f} %")
print(f"Far gas {T_FAR:.0f} K: rate factor {gradient_factor:.3f}")
print(f"With thermal diffusion factor {SORET:.1f}: {soret_factor:.3f}")
print(f"Rate gain with thermal diffusion: {soret_gain:.3e}")
print(f"Stefan-flow relative correction: {stefan_change:.2e}")
print(f"Susceptor {LENGTH*100:.0f} cm, channel {HEIGHT*100:.0f} cm, "
      f"gas {GAS_SPEED:.1f} m/s")
print(f"Mean/inlet rate after gas depletion: {mean_factor:.3f}")
print("ALL CHECKS PASSED")
```

It prints:

```
Temperature: 920 K; total pressure: 76 Torr
Ga carrier pressure: 0.01 Torr
Diffusivity: 25.0 cm2/s; layer: 1.0 cm
Lattice constant: 0.565 nm
Volume per Ga-As pair: 0.04509 nm3
Carrier mass: 69.7 u
Sticking coefficient: 0.10
Thermal energy kT: 0.07928 eV
Diffusion velocity h: 0.2500 m/s
Surface velocity k: 13.216 m/s; k/h: 52.86
Rate R0: 1.1612 nm/s
Pure transport ceiling: 1.1832 nm/s
R0 below transport ceiling by: 1.86 percent
V/III | As4 Torr | p_eq Torr | dmu eV | rate nm/s
10 | 0.025 | 1.000e-07 | 0.9127 | 1.161220
100 | 0.250 | 5.623e-08 | 0.9584 | 1.161225
Rate at low V/III: 4.180 um/h
Equilibrium pressure reduction factor: 1.7783
Driving force increase: 0.04564 eV
Relative driving force increase: 5.00 %
Relative rate gain: 4.377e-06
Largest possible gain from p_eq to zero: 1.000e-05
Surface carrier pressure, low V/III: 1.8575e-04 Torr
Surface carrier pressure, high V/III: 1.8571e-04 Torr
Transport part of dmu: 0.31600 eV (low V/III)
Transport part of dmu: 0.31602 eV (high V/III)
Transport part upper limit: 0.31605 eV
Surface part of dmu: 0.59674 eV (low V/III)
Surface part of dmu: 0.64235 eV (high V/III)
Share of extra dmu spent at surface, arsenic drop neglected: 99.960 %
Raise p instead, to: 0.01778 Torr
Rate after raising p: 2.0650 nm/s
Cooling to 870 K: p_eq = 5.504e-09 Torr
Evaporation enthalpy: 4.0 eV; D power: 1.7
After cooling: dmu = 1.0805 eV
After cooling: rate = 1.1180 nm/s
Rate change on cooling, isothermal layer: -3.72 %
Formula at fixed T and p (GaAs stable only in last two rows): p_eq/p | dmu eV | R/R0
9e-01 | 0.0084 | 0.1000000
5e-01 | 0.0550 | 0.5000000
1e-01 | 0.1825 | 0.9000000
1e-02 | 0.3651 | 0.9900000
1e-03 | 0.5476 | 0.9990000
1e-05 | 0.9127 | 0.9999900
1e-07 | 1.2778 | 0.9999999
Arsenic depletion at low V/III: 16.4 %
Rate gain with arsenic depletion: 4.810e-06
Rate change including As4 drag: -2.54 %
Far gas 300 K: rate factor 0.712
With thermal diffusion factor 1.0: 0.371
Rate gain with thermal diffusion: 1.342e-05
Stefan-flow relative correction: 6.58e-05
Susceptor 5 cm, channel 2 cm, gas 1.0 m/s
Mean/inlet rate after gas depletion: 0.747
ALL CHECKS PASSED
```
